# Phonon-induced gap shifts from paired displacements and multiplet averages: a numerical check

```python
"""Phonon-induced gap shift from paired frozen displacements.

Result under test:  shift(T) = sum_nu c_nu (n_nu + 1/2),
    c_nu = [g(+h) + g(-h) - 2 g(0)] / (2 h^2)  as h -> 0.
g    : conduction singlet minus MEAN of the valence triplet (eV)
h    : displacement in the dimensionless normal coordinate x,
       u_i = sqrt(hbar / (M_i omega)) e_i x,  <x^2> = n + 1/2
n_nu : Bose occupation of mode nu
Model: zincblende sp3 tight binding, hoppings ~ 1/d^2, Keating springs,
periodic cells of N x N x N primitive cells. All parameters are round,
in the rough regime of a direct-gap III-V semiconductor.
"""
from itertools import combinations, product
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.linalg import hadamard

KB = sc.k / sc.e                                # eV/K
D0 = 0.245                                      # bond length, nm
E_ANION = np.array([-8.3, 1.0, 1.0, 1.0])       # s, px, py, pz in eV
E_CATION = np.array([-2.7, 3.7, 3.7, 3.7])
V_SS, V_SA_PC, V_PA_SC, V_SIGMA, V_PI = -1.6, 1.9, 2.5, 3.0, -0.75
ALPHA, BETA = 35.0, 8.0                         # Keating springs, N/m
M_ANION, M_CATION = 75.0, 70.0                  # atomic mass units
EXPANSION, EPS_INF, EPS_STATIC, SPIN_ORBIT = 6e-6, 11.0, 13.0, 0.35
CUBE = 4 * D0 / np.sqrt(3)
LATTICE = CUBE / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])


def make_cell(N):
    """Bond table, phonon energies (eV) and displacement shapes (nm per x)."""
    grid = np.array(list(product(range(N), repeat=3)))
    n = N**3
    left, right, vec = [], [], []
    for step in np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [0, 0, 1]]):
        left.append(np.arange(n))
        right.append(n + ((grid - step) % N) @ np.array([N * N, N, 1]))
        vec.append(np.tile(CUBE / 4 * np.ones(3) - step @ LATTICE, (n, 1)))
    left, right, vec = map(np.concatenate, (left, right, vec))
    nat = 2 * n

    def row(terms):
        r = np.zeros((nat, 3))
        for bond, v in terms:
            r[right[bond]] += v
            r[left[bond]] -= v
        return r.ravel()

    stretch = np.array([row([(b, vec[b])]) for b in range(4 * n)])
    bend = []
    for atom in range(nat):
        own = np.flatnonzero((left == atom) | (right == atom))
        for s, t in combinations(own, 2):
            bend.append(row([(s, vec[t]), (t, vec[s])]))
    bend = np.array(bend)
    hess = (3 * ALPHA * stretch.T @ stretch
            + 0.75 * BETA * bend.T @ bend) / D0**2
    mass = np.repeat([M_ANION, M_CATION], 3 * n) * sc.atomic_mass
    w2, e = np.linalg.eigh(hess / np.sqrt(np.outer(mass, mass)))
    assert np.max(np.abs(w2[:3])) < 1e-6 * w2[3]    # three translations
    omega = np.sqrt(w2[3:])
    shapes = (e[:, 3:] / np.sqrt(mass)[:, None]
              * np.sqrt(sc.hbar / omega) * 1e9).T.reshape(-1, nat, 3)
    return SimpleNamespace(n=n, nat=nat, left=left, right=right, vec=vec,
                           energy=sc.hbar * omega / sc.e, shapes=shapes)


def hop_blocks(vec):
    d = np.linalg.norm(vec, axis=1)
    l = vec / d[:, None]
    b = np.empty((len(d), 4, 4))
    b[:, 0, 0] = V_SS
    b[:, 0, 1:] = V_SA_PC * l
    b[:, 1:, 0] = -V_PA_SC * l
    b[:, 1:, 1:] = (V_PI * np.eye(3)
                    + (V_SIGMA - V_PI) * l[:, :, None] * l[:, None, :])
    return b * ((D0 / d)**2)[:, None, None]


def moved(cell, u):
    return cell.vec + u[cell.right] - u[cell.left]


def hamiltonian(cell, u):
    H = np.zeros((cell.nat, cell.nat, 4, 4))
    np.add.at(H, (cell.left, cell.right), hop_blocks(moved(cell, u)))
    H = H.transpose(0, 2, 1, 3).reshape(4 * cell.nat, 4 * cell.nat)
    site = np.concatenate([np.tile(E_ANION, cell.n), np.tile(E_CATION, cell.n)])
    return H + H.T + np.diag(site)


def levels_at(cell, u):
    return np.linalg.eigvalsh(hamiltonian(cell, u))


def mean_gap(levels, cell):
    top = 4 * cell.n
    return levels[..., top] - levels[..., top - 3:top].mean(axis=-1)


def raw_gap(levels, cell):
    return levels[..., 4 * cell.n] - levels[..., 4 * cell.n - 1]


def frozen_levels(cell, h):
    return np.array([[levels_at(cell, s * h * m) for s in (1, -1)]
                     for m in cell.shapes])


def paired(levels, rest, cell, h, gap=mean_gap):
    g = gap(levels, cell)
    return (g[:, 0] + g[:, 1] - 2 * gap(rest, cell)) / (2 * h * h)


def thermal_shift(c, energy, T):
    n = 1 / np.expm1(energy / (KB * T)) if T else 0.0
    return float(np.sum(c * (n + 0.5)))


def sum_over_states(cell, so=0.0, step=0.02):
    """Couplings by perturbation theory; also the zero-point change when
    the phonon energy is kept in the denominators, and the levels."""
    spins = 2 if so else 1
    H = hamiltonian(cell, np.zeros((cell.nat, 3)))
    if so:
        pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                          [[1, 0], [0, -1]]])
        H = np.kron(np.eye(2), H).astype(complex)
        for k in range(3):
            L = np.zeros((4, 4), complex)
            i, j = (k + 1) % 3 + 1, (k + 2) % 3 + 1
            L[i, j], L[j, i] = -1j, 1j
            H += so / 3 * np.kron(pauli[k], np.kron(np.eye(cell.nat), L))
    E, V = np.linalg.eigh(H)
    top, nval = 4 * cell.n * spins, 4 if so else 3
    pick = np.arange(top - nval, top + spins)
    is_val = pick < top
    weight = np.where(is_val, -1 / nval, 1 / spins)
    diff = E[pick][None, :] - E[:, None]
    same = np.zeros(diff.shape, bool)
    same[np.ix_(pick, np.arange(len(pick)))] = is_val[:, None] == is_val[None, :]
    sign = np.where(np.arange(len(E)) < top, -1.0, 1.0)[:, None]
    safe = np.where(same, 1.0, diff)
    static = np.where(same, 0.0, 1 / safe)
    W, Vh = V[:, pick], np.ascontiguousarray(V.conj().T)
    m = len(pick)
    Wr = (W.reshape(spins, cell.nat, 4, m).transpose(1, 2, 0, 3)
          .reshape(cell.nat, 4, spins * m))

    def act(blocks):
        out = np.zeros_like(Wr)
        for q in range(4):                      # each atom once per group
            b = slice(q * cell.n, (q + 1) * cell.n)
            i, j = cell.left[b], cell.right[b]
            out[i] += blocks[b] @ Wr[j]
            out[j] += blocks[b].transpose(0, 2, 1) @ Wr[i]
        return (out.reshape(cell.nat, 4, spins, m).transpose(2, 0, 1, 3)
                .reshape(-1, m))

    b0 = hop_blocks(cell.vec)
    c, dynamic = [], 0.0
    for shape, w in zip(cell.shapes, cell.energy):
        bp = hop_blocks(moved(cell, step * shape))
        bm = hop_blocks(moved(cell, -step * shape))
        M2 = np.abs(Vh @ act((bp - bm) / (2 * step)))**2
        second = np.sum(W.conj() * act((bp + bm - 2 * b0) / step**2), axis=0).real
        c.append(0.5 * weight @ second + weight @ np.sum(M2 * static, axis=0))
        with_w = np.where(same, 0.0, 1 / np.where(same, 1.0, diff - sign * w))
        dynamic += 0.5 * weight @ np.sum(M2 * (with_w - static), axis=0)
    return np.array(c), float(dynamic), E


cells = {N: make_cell(N) for N in (1, 2, 3, 4, 5)}
rest = {N: levels_at(cells[N], np.zeros((cells[N].nat, 3))) for N in (1, 2, 3)}
one, two, three = cells[1], cells[2], cells[3]


def bulk_levels(k, stretch=1.0):
    vec = one.vec * stretch
    M = (hop_blocks(vec) * np.exp(1j * vec @ k)[:, None, None]).sum(axis=0)
    return np.linalg.eigvalsh(np.block([[np.diag(E_ANION), M],
                                        [M.conj().T, np.diag(E_CATION)]]))


# --- the unperturbed crystal: bond table, gap, strain slope, optical mode
recip = 2 * np.pi * np.linalg.inv(LATTICE).T
folded = np.sort(np.concatenate([bulk_levels(np.array(q) / 2 @ recip)
                                 for q in product(range(2), repeat=3)]))
assert np.allclose(folded, rest[2], atol=1e-9)
S, P = 4 * V_SS, 4 * (V_SIGMA + 2 * V_PI) / 3
root_s = np.hypot((E_CATION[0] - E_ANION[0]) / 2, S)
root_p = np.hypot((E_CATION[1] - E_ANION[1]) / 2, P)
gap_formula = ((E_ANION[0] + E_CATION[0] - E_ANION[1] - E_CATION[1]) / 2
               + root_s + root_p)
g0 = float(mean_gap(rest[3], three))
assert abs(g0 - gap_formula) < 1e-9
zero_k = np.zeros(3)
slope = float(mean_gap(bulk_levels(zero_k, 1.001), one)
              - mean_gap(bulk_levels(zero_k, 0.999), one)) / 0.002
assert abs(slope / (-2 * (S**2 / root_s + P**2 / root_p)) - 1) < 1e-4
mu = M_ANION * M_CATION / (M_ANION + M_CATION) * sc.atomic_mass
w_opt = np.sqrt(4 * (ALPHA + BETA) / mu)
E_opt = sc.hbar * w_opt / sc.e
assert np.allclose(one.energy, E_opt, rtol=1e-8)
top3 = 4 * three.n
assert np.ptp(rest[3][top3 - 3:top3]) < 1e-9
isolation = min(rest[3][top3 - 3] - rest[3][top3 - 4],
                rest[3][top3 + 1] - rest[3][top3])
assert isolation > 0.1

# --- thermal variance from a grid diagonalization of one oscillator
x = np.linspace(-9, 9, 361)
dx = x[1] - x[0]
osc = (np.diag(1 / dx**2 + x**2 / 2) - np.diag(np.full(360, 0.5 / dx**2), 1)
       - np.diag(np.full(360, 0.5 / dx**2), -1))
eo, vo = np.linalg.eigh(osc)
boltz = np.exp(-(eo - eo[0]) * E_opt / (KB * 300))
x2_grid = float(boltz @ (x**2 @ vo**2) / boltz.sum())
x2_bose = 1 / np.expm1(E_opt / (KB * 300)) + 0.5
assert abs(x2_grid / x2_bose - 1) < 2e-3        # grid error of order dx^2

# --- 16-atom cell: couplings, multiplets, displacement size
c2, _, _ = sum_over_states(two)
zp2 = thermal_shift(c2, two.energy, 0)
cuts = np.flatnonzero(np.diff(two.energy) > 1e-6) + 1
groups = np.split(np.arange(len(c2)), cuts)
spread = max(np.ptp(c2[g]) for g in groups)
assert spread < 1e-5 * np.max(np.abs(c2))
DELTA = 1e-5                                    # rounding step of levels, eV
ladder, modes2 = [], len(c2)
for h in (1.6, 0.8, 0.4, 0.2, 0.1):
    L = frozen_levels(two, h)
    c = paired(L, rest[2], two, h)
    rounded = paired(np.round(L / DELTA) * DELTA,
                     np.round(rest[2] / DELTA) * DELTA, two, h)
    assert abs(np.sum(rounded - c)) / 2 <= modes2 * DELTA / h**2
    ladder.append((h, np.sum(c) / 2, np.sum(rounded) / 2))
L2, c2_pair = L, c                              # kept at h = 0.1
err = {h: z - zp2 for h, z, _ in ladder}
order_ratio = err[0.2] / err[0.1]
assert abs(order_ratio - 4) < 0.2
h_best = (modes2 * DELTA / (abs(err[0.2]) / 0.04))**0.25
raw = {}
for h in (0.02, 0.01):
    raw[h] = np.sum(paired(frozen_levels(two, h), rest[2], two, h, raw_gap)) / 2
assert abs((raw[0.01] - zp2) / (raw[0.02] - zp2) - 2) < 0.1

# --- all modes displaced together with orthogonal signs: exact at 2nd order
sigma = np.sqrt(1 / np.expm1(two.energy / (KB * 300)) + 0.5)
g2 = float(mean_gap(rest[2], two))


def even_part(amplitudes):
    u = np.tensordot(amplitudes, two.shapes, axes=1)
    return 0.5 * float(mean_gap(levels_at(two, u), two)
                       + mean_gap(levels_at(two, -u), two)) - g2


signs = hadamard(64)[:, 1:modes2 + 1]
lam = 0.02
together = np.mean([even_part(lam * s * sigma) for s in signs]) / lam**2
shift2 = thermal_shift(c2, two.energy, 300)
assert abs(together - shift2) < 2e-3 * np.sum(np.abs(c2) * sigma**2)

# --- higher orders at 300 K: Gaussian sampling with a small-step control
rng = np.random.default_rng(7)
excess = []
for _ in range(300):
    a = rng.standard_normal(modes2) * sigma
    excess.append(even_part(a) - even_part(0.1 * a) / 0.01)
higher, higher_se = np.mean(excess), np.std(excess) / np.sqrt(len(excess))

# --- 54-atom cell: main result by paired displacements
H_MAIN = 0.1
L3 = frozen_levels(three, H_MAIN)
c3 = paired(L3, rest[3], three, H_MAIN)
c3_sos, dynamic3, _ = sum_over_states(three)
mismatch = np.max(np.abs(c3 - c3_sos)) / np.max(np.abs(c3_sos))
assert mismatch < 5e-3                          # truncation of order h^2
main = {T: thermal_shift(c3, three.energy, T) for T in (0, 300, 400)}


def inside_triplet(L, cell, h):
    """Second-order lowering of the gap by linear coupling in the triplet."""
    top = 4 * cell.n
    k = (L[:, 0, top - 3:top] - L[:, 1, top - 3:top][:, ::-1]) / (2 * h)
    return -float(np.sum(np.sum(k**2, axis=1) / (6 * cell.energy)))


inside2 = inside_triplet(L2, two, 0.1)
inside3 = inside_triplet(L3, three, H_MAIN)
assert abs(inside2 / inside3 / (three.n / two.n) - 1) < 0.03

# --- cell size
size = {}
for N in (1, 2, 3, 4, 5):
    c = {2: c2, 3: c3_sos}.get(N)
    if c is None:
        c = sum_over_states(cells[N])[0]
    size[N] = [thermal_shift(c, cells[N].energy, T) for T in (0, 300)]


def line_limit(a, b, i):                        # straight line in 1/N
    return (b * size[b][i] - a * size[a][i]) / (b - a)


# --- other neglected effects
_, _, E_so = sum_over_states(one, SPIN_ORBIT)
assert abs(E_so[7] - E_so[3] - SPIN_ORBIT) < 1e-9
c3_so, _, _ = sum_over_states(three, SPIN_ORBIT)
so_change = [thermal_shift(c3_so - c3_sos, three.energy, T) for T in (0, 300)]
kx = 0.1                                        # 1/nm
bk, b0 = bulk_levels(np.array([kx, 0, 0])), bulk_levels(zero_k)
free = (sc.hbar * kx * 1e9)**2 / (2 * sc.m_e) / sc.e
m_el, m_hole = free / (bk[4] - b0[4]), free / (b0[3] - bk[3])
assert m_el > 0 and m_hole > 0
polar = 0.0
for m in (m_el, m_hole):
    a_f = (sc.e**2 / (4 * np.pi * sc.epsilon_0 * sc.hbar)
           * (1 / EPS_INF - 1 / EPS_STATIC)
           * np.sqrt(m * sc.m_e / (2 * sc.hbar * w_opt)))
    polar -= a_f * E_opt

meV = 1e3
print(f"bond length {D0} nm; springs {ALPHA}, {BETA} N/m; masses {M_ANION}, {M_CATION} u")
print(f"on-site s,p: anion {E_ANION[:2]} eV, cation {E_CATION[:2]} eV")
print(f"hoppings ss, sA-pC, pA-sC, pp-sigma, pp-pi: {V_SS}, {V_SA_PC}, {V_PA_SC}, {V_SIGMA}, {V_PI} eV")
print(f"static gap: {g0:.4f} eV; zone-centre optical phonon: {E_opt*meV:.2f} meV")
print(f"54-atom cell, multiplets isolated by at least {isolation:.3f} eV")
print(f"<x^2> of optical mode at 300 K: grid {x2_grid:.4f}, Bose {x2_bose:.4f}")
print("16-atom cell: phonon energy (meV), degeneracy, mean c at h=0.1 (meV)")
for g in groups:
    print(f"  {two.energy[g].mean()*meV:7.3f}  {len(g):2d}  {c2_pair[g].mean()*meV:9.4f}")
print(f"largest spread of c inside a phonon multiplet: {spread*meV:.1e} meV")
print(f"zero-point shift, sum over states, 16 atoms: {zp2*meV:.4f} meV")
print(f"h, zero-point shift (meV), same with levels rounded to {DELTA:.0e} eV (meV)")
for h, z, r in ladder:
    print(f"  {h:4.1f}  {z*meV:10.4f}  {r*meV:10.4f}")
print(f"error ratio h=0.2 to h=0.1: {order_ratio:.3f}")
print(f"best h from the worst-case rounding bound: {h_best:.2f}")
print(f"raw edges, no averaging: h=0.02 {raw[0.02]*meV:.1f} meV, h=0.01 {raw[0.01]*meV:.1f} meV")
print(f"300 K, 16 atoms: mode sum {shift2*meV:.3f} meV, all modes together {together*meV:.3f} meV")
print(f"54 atoms, {len(c3)} modes, h={H_MAIN}: largest relative mismatch of c {mismatch:.1e}")
for T, s in main.items():
    print(f"gap shift at {T} K: {s*meV:.2f} meV; gap {g0+s:.4f} eV")
print(f"mean slope 300-400 K: {(main[400]-main[300])*10:.4f} meV/K")
print("N, atoms, shift at 0 K (meV), shift at 300 K (meV)")
for N, (a, b) in size.items():
    print(f"  {N}  {cells[N].nat:3d}  {a*meV:9.3f}  {b*meV:9.3f}")
for a, b in ((3, 4), (4, 5)):
    print(f"line in 1/N through N={a},{b}: 0 K {line_limit(a,b,0)*meV:.2f} meV, 300 K {line_limit(a,b,1)*meV:.2f} meV")
print("neglected effects on the gap:")
print(f"  beyond quadratic, 300 K, 16 atoms: {higher*meV:.2f} +- {higher_se*meV:.2f} meV")
print(f"  expansion, {EXPANSION:.0e}/K over 300 K, slope {slope:.2f} eV: {slope*EXPANSION*300*meV:.2f} meV")
print(f"  phonon energy in denominators, 0 K, 54 atoms: {dynamic3*meV:.2f} meV")
print(f"  spin-orbit {SPIN_ORBIT} eV, 54 atoms: 0 K {so_change[0]*meV:.2f} meV, 300 K {so_change[1]*meV:.2f} meV")
print(f"  polar coupling, eps {EPS_INF}, {EPS_STATIC}, masses {m_el:.3f}, {m_hole:.3f} m_e: {polar*meV:.2f} meV")
print(f"  inside the triplet: 16 atoms {inside2*meV:.1f} meV, 54 atoms {inside3*meV:.1f} meV")
print("done: every assertion held")
```

Output:

```
bond length 0.245 nm; springs 35.0, 8.0 N/m; masses 75.0, 70.0 u
on-site s,p: anion [-8.3  1. ] eV, cation [-2.7  3.7] eV
hoppings ss, sA-pC, pA-sC, pp-sigma, pp-pi: -1.6, 1.9, 2.5, 3.0, -0.75 eV
static gap: 1.5487 eV; zone-centre optical phonon: 35.21 meV
54-atom cell, multiplets isolated by at least 1.053 eV
<x^2> of optical mode at 300 K: grid 0.8443, Bose 0.8444
16-atom cell: phonon energy (meV), degeneracy, mean c at h=0.1 (meV)
   10.730   8     0.0087
   15.173   6     0.1465
   24.966   4    -0.7898
   26.639   3    -0.5062
   27.574   3    -0.5625
   28.090   4     0.0389
   31.768   6    -0.0125
   33.530   8    -2.1486
   35.205   3     0.5649
largest spread of c inside a phonon multiplet: 6.5e-08 meV
zero-point shift, sum over states, 16 atoms: -10.4152 meV
h, zero-point shift (meV), same with levels rounded to 1e-05 eV (meV)
   1.6    -10.3459    -10.3916
   0.8    -10.3977    -10.5404
   0.4    -10.4108    -11.2708
   0.2    -10.4141    -13.3750
   0.1    -10.4149    -23.0000
error ratio h=0.2 to h=0.1: 3.997
best h from the worst-case rounding bound: 2.01
raw edges, no averaging: h=0.02 -5949.0 meV, h=0.01 -11880.9 meV
300 K, 16 atoms: mode sum -18.684 meV, all modes together -18.683 meV
54 atoms, 159 modes, h=0.1: largest relative mismatch of c 1.0e-05
gap shift at 0 K: -12.47 meV; gap 1.5362 eV
gap shift at 300 K: -24.70 meV; gap 1.5240 eV
gap shift at 400 K: -31.53 meV; gap 1.5172 eV
mean slope 300-400 K: -0.0683 meV/K
N, atoms, shift at 0 K (meV), shift at 300 K (meV)
  1    2      6.779     11.449
  2   16    -10.415    -18.684
  3   54    -12.467    -24.702
  4  128    -13.585    -27.993
  5  250    -14.367    -30.141
line in 1/N through N=3,4: 0 K -16.94 meV, 300 K -37.87 meV
line in 1/N through N=4,5: 0 K -17.49 meV, 300 K -38.73 meV
neglected effects on the gap:
  beyond quadratic, 300 K, 16 atoms: 0.76 +- 0.04 meV
  expansion, 6e-06/K over 300 K, slope -15.04 eV: -27.08 meV
  phonon energy in denominators, 0 K, 54 atoms: 0.37 meV
  spin-orbit 0.35 eV, 54 atoms: 0 K -0.93 meV, 300 K -1.08 meV
  polar coupling, eps 11.0, 13.0, masses 0.120, 0.438 m_e: -9.76 meV
  inside the triplet: 16 atoms -177.7 meV, 54 atoms -52.6 meV
done: every assertion held
```
